# Attachment frequency at the critical nucleus: response to changed conditions

## Question

A model metal line consists of aluminium with dissolved copper, from which spherical particles of composition Al$_2$Cu nucleate. The temperature is 450 K and the atomic fraction of copper in the matrix is $x$ = 0.02. The following values are assumed for the model:

- copper fraction of the matrix in equilibrium with a flat particle surface: $x_e$ = 0.002
- interfacial energy: $\gamma$ = 0.1 J/m²
- jump distance: $a$ = 0.25 nm, with atomic volume $\Omega=a^3$ in both phases
- diffusion coefficient in the matrix: $D$ = 0.1 nm²/s
- diffusion coefficient for the jump across the interface: $D_i=D$

The matrix is an ideal solution, the particle has the fixed copper fraction $x_p=1/3$, and elastic strain is left out. The size $n$ counts all atoms of the particle, aluminium and copper.

Find the attachment frequency $k^+$ at the critical size $n^*$. Then predict, first by reasoning and then by calculation, how it responds when one condition is changed and the others stay as above:

- **(a)** The copper fraction is raised to 0.03.
- **(b)** The interfacial energy is multiplied by 1.2.
- **(c)** $D_i$ is divided by 10.
- **(d)** The temperature is lowered to 430 K. Both diffusion coefficients have the assumed activation energy $Q$ = 1.3 eV, and $x_e\propto e^{-H/kT}$ with the assumed value $H$ = 0.5 eV.
- **(e)** Change (b) is repeated in the line already altered by (c).

## Solution: the attachment frequency

**Zeldovich relation.** Let $f(n)$ be the number of particles of size $n$ and $W(n)$ the work of forming one. Detailed balance fixes the detachment frequency, so the net flux from $n$ to $n+1$ is, for slowly varying functions,

$$J=-k^+e^{-W/kT}\frac{\partial}{\partial n}\left(f\,e^{W/kT}\right)=-k^+\frac{\partial f}{\partial n}-\frac{k^+}{kT}\frac{dW}{dn}\,f .$$

The second term is a drift. Identifying its velocity with the macroscopic growth rate $dn/dt$ gives

$$k^+(n^*)=-kT\lim_{n\to n^*}\frac{dn/dt}{dW/dn}.$$

The limit is needed because growth rate and slope both vanish at $n^*$.

**Slope of the work.** With $\Delta g$ the driving force per atom, $W=-n\,\Delta g+4\pi R^2\gamma$ and $n=4\pi R^3/3\Omega$. Therefore

$$\frac{dW}{dn}=-\Delta g+\frac{2\gamma\Omega}{R},\qquad R^*=\frac{2\gamma\Omega}{\Delta g},$$

$$\Delta g=kT\left[x_p\ln\frac{x}{x_e}+(1-x_p)\ln\frac{1-x}{1-x_e}\right].$$

Let $x_R$ be the matrix composition in equilibrium with a particle of radius $R$. The slope is then

$$\frac{dW}{dn}=kT\left[x_p\ln\frac{x_R}{x}+(1-x_p)\ln\frac{1-x_R}{1-x}\right]\to kT\,\frac{(x_p-x)(x_R-x)}{x(1-x)}$$

as $R\to R^*$, where $x_R\to x$.

**Growth rate.** Let $x_s$ be the copper fraction in the matrix next to the interface. The quasi-steady profile around the sphere is $x-(x-x_s)R/r$. The same copper current $I$ crosses the matrix and the interface:

$$I=\frac{4\pi RD}{\Omega}(x-x_s)=\frac{4\pi R^2D_i}{a\,\Omega}(x_s-x_R).$$

Adding the two composition differences eliminates $x_s$ from the current:

$$I=\frac{4\pi RD}{\Omega}\,\frac{x-x_R}{1+\Lambda/R},\qquad \Lambda=a\frac{D}{D_i}.$$

Each atom added to the particle replaces a matrix atom, so copper conservation requires $(x_p-x_s)\,dn/dt=I$. At the critical size $x_s\to x$.

**Result.** Inserting growth rate and slope into the Zeldovich relation gives

$$\frac1{k^+}=\frac1{k_d}+\frac1{k_i},\qquad k_d=\frac{4\pi R^*D}{\Omega}F,\qquad k_i=\frac{4\pi R^{*2}D_i}{a\,\Omega}F,\qquad F=\frac{x(1-x)}{(x_p-x)^2}.$$

Here $k_d$ belongs to control by long-range diffusion and $k_i$ to control by the interface jump. The reciprocals add because the same copper current crosses the matrix and the interface in series. If copper atoms alone are counted, each frequency is multiplied by $x_p^2$. For $x\ll x_p$ and $D_i=D$ the interface frequency then becomes $4\pi R^{*2}Dx/a^4$, the single-jump estimate for solute atoms.

For the discussion the result is written as

$$k^+=\frac{4\pi D}{\Omega}\,F\,\frac{R^{*2}}{R^*+\Lambda}.$$

If $R^*$ is multiplied by $\rho$, the last fraction is multiplied by $\rho^2(R^*+\Lambda)/(\rho R^*+\Lambda)$. This lies between $\rho$, the limit of diffusion control, and $\rho^2$, the limit of interface control.

**Starting values.** The driving force is 29.3 meV per atom, and $R^*$ = 0.666 nm, which corresponds to $n^*$ = 79 atoms. The two frequencies are $k_d$ = 10.7 s⁻¹ and $k_i$ = 28.5 s⁻¹. Together they give $k^+$ = 7.77 s⁻¹.

## (a) More copper

**Reasoning.** Two effects compete. The factor $F$ rises more than in proportion to $x$, because $F/x=(1-x)/(x_p-x)^2$ increases with $x$ for $x<x_p$. The critical radius falls, because the driving force grows, but the driving force contains $x$ in a logarithm. With the copper term of $\Delta g$ alone, $\rho\approx\ln(x/x_e)/\ln(x'/x_e)$ = 0.850, where $x'$ is the new fraction. Even with the full square of this factor, the proportional rise of $F$ leaves $(x'/x)\rho^2$ = 1.08, which is above 1. The prediction is a rise.

**Calculation.** $F$ is multiplied by 1.58, and $R^*$ falls to 0.569 nm. The attachment frequency becomes 10.1 s⁻¹, which is 1.29 times the starting value. The rise is weaker than that of the copper fraction, which is multiplied by 1.50.

## (b) Larger interfacial energy

**Reasoning.** $F$, $D$ and $\Lambda$ stay fixed, while $R^*\propto\gamma$. The larger critical particle collects copper from a wider region and has more surface sites. The attachment frequency therefore rises, by a factor between 1.2 and its square, 1.44.

**Calculation.** With $R^*$ = 0.799 nm the result is $k^+$ = 9.77 s⁻¹, a factor of 1.26.

The nucleation rate responds in the opposite direction. For a fixed number of sites the stationary rate is proportional to $Z\,k^+e^{-W^*/kT}$, where

$$W^*=\frac{4\pi}{3}\gamma R^{*2}\propto\gamma^3,\qquad Z=\frac{\Omega}{2\pi R^{*2}}\sqrt{\frac{\gamma}{kT}}\propto\gamma^{-3/2}.$$

The barrier $W^*/kT$ rises from 29.9 to 51.7, and the stationary rate is multiplied by 3.4 × 10⁻¹⁰. A higher attachment frequency thus accompanies a lower nucleation rate.

## (c) Slower interface jump

**Reasoning.** The critical radius is a thermodynamic quantity and does not change. The interface resistance $1/k_i$ is multiplied by 10, while the matrix resistance $1/k_d$ stays. The attachment frequency falls, but by less than the factor 10.

**Calculation.** At the start the interface carries the share $s=a/(R^*+a)$ = 0.273 of the total resistance. With $m$ = 10, the total resistance is multiplied by $1+(m-1)s$ = 3.46. The attachment frequency falls to 2.25 s⁻¹, which is 0.289 times the starting value. The interface now has the larger resistance, so control has passed from the matrix to the interface.

## (d) Lower temperature

**Reasoning.** Both diffusion coefficients fall by the same factor, so $\Lambda$ stays at $a$. The copper term of the driving force changes on cooling from $T$ to $T'$ by

$$x_p\,(T-T')\left[\frac{H}{T}-k\ln\frac{x}{x_e}\right].$$

This is positive, since $H$ exceeds $kT\ln(x/x_e)$ = 0.0893 eV. The critical radius therefore shrinks. Slower jumps and a smaller nucleus act in the same direction, so $k^+$ falls by more than $D$ does.

**Calculation.** $D$ is multiplied by 0.210, $x_e$ becomes 0.00110, and the full driving force gives $R^*$ = 0.551 nm. The attachment frequency is 1.28 s⁻¹, or 0.165 times the starting value.

## (e) Larger interfacial energy with a slow interface

**Reasoning.** The radius enters $k^+$ with the local exponent

$$\frac{\partial\ln k^+}{\partial\ln R^*}=1+\frac{\Lambda}{R^*+\Lambda}.$$

A slower interface jump increases $\Lambda$ and moves this exponent towards 2. The response to $\gamma$ must be stronger than in (b), but still below the square of the factor applied to $\gamma$.

**Calculation.** The exponent at the starting radius is 1.27 for the original line and 1.79 for the line with the slow interface. In the latter, $k^+$ rises from 2.25 to 3.11 s⁻¹, a factor of 1.38 compared with 1.26 in (b).

## Summary of the answers

| Case | $R^*$ (nm) | $k_d$ (s⁻¹) | $k_i$ (s⁻¹) | $k^+$ (s⁻¹) | $k^+$ relative to start |
|---|---|---|---|---|---|
| start | 0.666 | 10.7 | 28.5 | 7.77 | 1 |
| (a) more copper | 0.569 | 14.5 | 33.0 | 10.1 | 1.29 |
| (b) larger $\gamma$ | 0.799 | 12.8 | 41.0 | 9.77 | 1.26 |
| (c) slower interface jump | 0.666 | 10.7 | 2.85 | 2.25 | 0.289 |
| (d) lower temperature | 0.551 | 1.86 | 4.11 | 1.28 | 0.165 |
| (e) changes (b) and (c) | 0.799 | 12.8 | 4.10 | 3.11 | 0.400 |